# Where density-fitted MP2-F12 costs less than conventional quintuple-zeta MP2

**Question.** How do the operations and storage of density-fitted MP2-F12 grow with the occupied, orbital, CABS and fitting dimensions, and for what size of molecule is it cheaper than a conventional quintuple-zeta (5Z) calculation?

**Answer.** The count needs a definite algorithm, so I first fix the equations, then count their contractions, and then ask whether the two calculations are equally accurate. The setting is closed-shell MP2 with a frozen core and real canonical orbitals. One operation is a product of two tensor elements. Integral evaluation, scaling by constants, additions, diagonalization and cubic steps such as Coulomb-matrix builds are left out.

## The pair energy

There are $o$ correlated and $c$ total occupied orbitals, $n$ orbital basis functions and $v=n-c$ virtuals. The complementary auxiliary basis (CABS) adds $x$ functions, so resolutions of the identity run over $N=n+x$ functions. There are $M$ fitting functions.

The geminal is $f=-e^{-\gamma r_{12}}/\gamma$, with slope $+1$ at $r_{12}=0$. The cusp conditions ask for amplitude $1/2$ in singlet and $1/4$ in triplet pairs, so

$$u_{ij}=\tfrac38 f|ij\rangle+\tfrac18 f|ji\rangle .$$

The sum of the coefficients is $1/2$ and their difference $1/4$, as required. The first-order pair function is $\sum_{ab}T_{ab}|ab\rangle+Qu_{ij}$, where

$$Q=(1-O_1)(1-O_2)-V_1V_2=1-P$$

removes occupied orbitals ($O$) and pairs of ordinary virtuals ($V$).

Let $g=1/r_{12}$, $F_{12}=F_1+F_2$ and $e=\varepsilon_i+\varepsilon_j$. A bar means $\bar u_{ij}=2u_{ij}-u_{ji}$, which comes from summing over spin. Making the Hylleraas functional stationary in $T$ gives

$$T_{ab}=-\frac{S_{ab}}{\Delta_{ab}},\qquad S_{ab}=\langle ab|g|ij\rangle+\langle ab|F_{12}Q|u\rangle,$$

with $\Delta_{ab}=\varepsilon_a+\varepsilon_b-e$. The terms in $T$ were $2\bar T\!\cdot\! S+\bar T\!\cdot\!\Delta T$, which become $-\bar S\!\cdot\! S/\Delta$. Hence

$$E_{ij}=-\sum_{ab}\frac{\bar S_{ab}S_{ab}}{\Delta_{ab}}+2\langle\bar u|Qg|ij\rangle+\langle\bar u|QF_{12}Q-eQ|u\rangle .$$

The last operator term needs care, because a plain resolution of the identity in $fF_{12}f$ converges slowly. Split $F=h+(-K)$, where $K$ is exchange and $h=F+K$ holds kinetic energy and local potentials. For one electron,

$$[f,T]\psi=\tfrac12(\nabla^2f)\psi+\nabla f\cdot\nabla\psi,\qquad [f,[f,T]]=-|\nabla f|^2 .$$

Since $[f,[f,T]]=f^2T+Tf^2-2fTf$, it follows that $fTf=\frac12(f^2T+Tf^2)+\frac12|\nabla f|^2$. Both electrons contribute, and local potentials commute with $f$, so

$$fF_{12}f=\tfrac12\{f^2,h_{12}\}+(f')^2-fK_{12}f,\qquad (f')^2=\gamma^2f^2 .$$

What remains is the projector. Write the geminal function as a matrix $U$ over the $N$ functions and split it into $U_P$ and $U_Q$. Then

$$\langle\bar U|F_{12}|U\rangle-\langle\bar U_Q|F_{12}|U_Q\rangle
=\langle\bar U_P|F_{12}|U_P+2U_Q\rangle=\langle\bar U_P|F_{12}|W\rangle,$$

with $W=2U-U_P$. The two cross terms are equal because $F_{12}$ is symmetric and exchanging the electrons commutes with $F_{12}$ and $P$. This identity saves work: $F_{12}W$ is needed on the $P$ block alone. That block contains orbital–orbital elements and both occupied–CABS strips,

$$p=n^2+2cx .$$

## Counting one pair

Let $D_i$ hold the Coulomb-fit coefficients of the densities $ip'$, with $p'$ running over all $N$ functions, and let $J_j=(A|jp')$. Define $Y_j=(A|f|jp')-\frac12 f_{AB}D_j$. The robustly fitted geminal matrix is

$$R=D_i^{\mathsf T}Y_j+Y_i^{\mathsf T}D_j .$$

If $\delta_i$ is the fitting error of a density, inserting density = fit + $\delta$ shows that all terms linear in $\delta$ are reproduced. The missing part is $\langle\delta_i|f|\delta_j\rangle$.

In terms of $R$, $U=\frac38R+\frac18R^{\mathsf T}$ and $\bar U=\frac58R-\frac18R^{\mathsf T}$. The contractions cost:

- Geminal matrix $R$: $2MN^2$. Coulomb matrix $D_i^{\mathsf T}J_j$ on the $P$ block: $Mp$.
- Exchange term $KU+UK$ and its trace with $\bar U$: $2N^3+N^2$.
- $FW+WF$ on the $P$ block and its trace: $2Np+p$.
- Coupling in $S_{ab}$, where the inner index is a CABS function: $2v^2x$; final amplitude sum: $v^2$.

The sum is

$$w_{\rm F12}=M(2N^2+p)+2N^3+N^2+2Np+p+2v^2x+v^2 .$$

A conventional pair needs its virtual–virtual Coulomb matrix and one trace, $w_{\rm MP2}=v^2(M+1)$. There are $o(o+1)/2$ pairs in either case. If all dimensions grow in proportion to the molecule, the pair step of both methods scales as the fifth power of size, and so does the total for large molecules. Explicit correlation changes the prefactor, not this exponent.

These formulas were tested by counting products in executed contractions on small arrays. The block energy was tested against explicit pair-space projectors.

## Quartic steps

Transforming three-index integrals with $r$ rows and $l$ columns to $o$ occupied and $q$ right-hand orbitals, then multiplying by a matrix in the fitting space, costs

$$t(r,l,q)=Mrlo+Mrqo+M^2oq .$$

An exchange build with $r$ rows costs

$$k(r)=Mrnc+M^2rc+Mr^2c :$$

half transformation, fit, and final product. With $s$ self-consistent-field (SCF) cycles, the conventional calculation needs $s\,k(n)+t(n,n,v)$. F12 needs

$$s\,k(n)+k(N)+2t(N,n,N)+t(N,n,2o)+t(n,n,o).$$

The second term supplies $K$ in the larger space. The next ones serve the Coulomb and geminal integrals, then $f^2$, then $f/r_{12}$. For $f^2$ the $2o$ right-hand functions are the orbitals $i$ and the functions $h|i\rangle$. The fit coefficients of densities containing $h|i\rangle$ follow from $D$ with $MNo^2$ further products. They are left out, and they move the crossing found below by less than 0.01 atom.

## Is triple zeta accurate enough?

A cost comparison has meaning at comparable error. I use the $2s^2$ pair of the carbon ion with charge $+2$, nonrelativistically, with $\gamma=2.27$ Å$^{-1}$ and no density fitting. A separate partial-wave calculation gives an MP2 limit of $-1.286$ eV ($-0.0473$ hartree), including an extrapolated tail of $-0.006$ eV. Errors relative to it are:

| Calculation | Error / eV |
|---|---:|
| conventional cc-pVTZ | 0.116 |
| conventional cc-pVQZ | 0.044 |
| conventional cc-pV5Z | 0.023 |
| F12, cc-pVTZ | 0.016 |
| F12, cc-pVQZ | 0.013 |

F12 in triple zeta (TZ) thus has about $0.68$ of the 5Z error. The order does not hinge on the tail: without it both errors fall by 0.006 eV, to 0.017 eV for 5Z and 0.009 eV for F12. Replacing the CABS by a larger one moves the F12 energy by $-0.00002$ eV, so the result is insensitive to this change of CABS.

Going to quadruple zeta (QZ) gains just 0.0025 eV, taken from the unrounded energies. The fixed amplitudes and single exponent may be responsible, but this was not separated from other causes.

This supports comparing F12/TZ with 5Z, but it is one singlet pair in an ion. It does not establish the match for molecules or triplet pairs. It also concerns correlation energy alone: the Hartree-Fock energy in TZ keeps its own basis error, whose correction is not included here. That error is not small on this scale. The TZ Hartree-Fock energy lies 0.028 eV above the 5Z one for this ion, more than the 0.007 eV by which F12/TZ beats 5Z in correlation. For C$_2$ at 1.25 Å it lies 0.14 eV above.

## Ten carbon atoms

As a cost model, take closed-shell carbon molecules with $c=3$ and $o=2$ per atom, no locality or screening, and $s=12$. Per atom, the basis sets give

- 5Z: $n=91$, $M=193$;
- F12/TZ: $n=30$, $x=79$, $M=132$.

The F12 fitting set is one cardinal number above its orbital basis. Each calculation uses one fitting dimension throughout, including its SCF.

For ten atoms, the 5Z dimensions are $v=910-30=880$ and $M=1930$. One pair costs

$$880^2\times1931=1.50\times10^9 .$$

For F12, $N=1090$, $M=1320$ and $p=300^2+2(30)(790)=137\,400$. The two largest terms are

$$2MN^2=3.14\times10^9,\qquad 2N^3=2.59\times10^9,$$

and the whole pair costs $6.32\times10^9$. These terms make up 50% and 41%. Assembly of the CABS–CABS part of $R$ alone takes 26%.

The F12 pair is therefore about four times as expensive as the 5Z pair, although its orbital basis is one third as large. The reason is visible in the dimensions: $N=109$ per atom exceeds the 5Z virtual dimension of 88, and the geminal matrix needs two products over the full $N\times N$ space. These alone cost about twice as much as the 5Z pair. In this order of contractions the exchange term adds another $2N^3$ operations, which have no counterpart in the conventional pair.

Yet the totals have the opposite order:

$$W_{5Z}=2.81\times10^{12},\qquad W_{\rm F12}=1.89\times10^{12}.$$

SCF exchange accounts for 84% of the 5Z total. F12 wins here by avoiding a Hartree-Fock calculation in the large basis. The saving thus comes from the part of the energy whose accuracy was not matched above.

## The crossing

For $A$ atoms, the leading number of pairs is $(2A)^2/2=2A^2$. Keeping the cubic part of each pair cost gives the quintic coefficients

$$2(88^2)(193)=2.99\times10^6$$

for 5Z and $2(6.323\times10^6)=12.65\times10^6$ for F12. Their ratio, 4.23, is the cost ratio for very large molecules. The F12 excess is $9.66\times10^6A^5$.

The quartic coefficients include the SCF, the transformations and the part of the pair cost that grows as $A^4$. They are $251.5\times10^6$ for 5Z and $62.5\times10^6$ for F12, a saving of $189.0\times10^6A^4$. Neglecting the cubic remainder, cost equality requires

$$A_*\simeq\frac{189.0}{9.66}=19.6 .$$

The root of the full polynomial difference is also 19.6. In this model F12/TZ needs fewer operations up to about 20 carbon atoms, and more beyond.

The number of SCF cycles matters strongly. One cycle costs $19.76\times10^6A^4$ in 5Z and $2.28\times10^6A^4$ in TZ. The difference, $17.48\times10^6$, divided by the quintic excess gives

$$\frac{dA_*}{ds}\simeq\frac{17.48}{9.66}=1.8\ \text{atoms per cycle}.$$

Accordingly, the crossing is at 12 atoms for 8 cycles and 34 atoms for 20 cycles. If SCF work is left out altogether, the quartic saving becomes

$$189.0-12(17.48)\approx-21$$

in units of $10^6A^4$. It is then a further cost, and F12 has no range of advantage with these dimensions.

The opposite limit is a very compact CABS. With $n=30$ and $M=132$ fixed, the cubic part of $w_{\rm F12}$ per atom is $1.47\times10^6$ at $x=26$ and $1.53\times10^6$ at $x=27$. The 5Z value is $1.49\times10^6$. F12 would therefore win at large size too if 26 CABS functions per atom sufficed instead of 79. Whether so small a set would keep the accuracy was not examined.

## Can the expensive terms be dropped?

The $2N^3$ products can be traded for cheaper ones without approximation. In the eigenbasis of $K$, with eigenvalues $\kappa_p$, the exchange trace is $\sum_{pq}\bar U_{pq}U_{pq}(\kappa_p+\kappa_q)$. Rotating $D$ and $Y$ to that basis, and separately multiplying them by $F$, costs $4MN^2o$ once and four more arrays of $oNM$ numbers. Per pair, $R$ is assembled over the full space in that basis ($2MN^2$) and again on the $P$ block in the orbital basis ($2Mp$). $FR+RF$ on the $P$ block follows from the multiplied arrays ($4Mp$) and also gives the coupling in $S_{ab}$. The pair then costs $M(2N^2+7p)+2N^2+2Np+p+v^2$. With the same dimensions the large-size ratio falls from 4.23 to 3.15 and the crossing moves to about 28 atoms.

A larger saving needs an approximation. Suppose the exchange commutator is neglected, by setting $K=0$ both in $h=F+K$ and in $fKf$, together with the Fock elements between occupied and CABS functions. The $2N^3+N^2$ products disappear. The CABS–CABS block of $W$ could reach the $P$ block through those Fock elements alone, so it is no longer needed, and another $2Mx^2$ products vanish.

The ten-atom pair cost falls from $6.32\times10^9$ to $2.09\times10^9$, and the crossing moves to about 164 atoms. But for the carbon ion this lean variant gives $-1.347$ eV, which is 0.061 eV below the limit. The size of that error is about 2.7 times the 5Z error. The cheaper method is not a substitute at 5Z accuracy in this case. The calculation does not tell which of the two omissions causes the overshoot.

Enlarging the orbital basis does not help either. F12/QZ with the full equations has its crossing at 0.5 atoms, so it is never cheaper than 5Z for a whole number of atoms in this model.

## Storage

F12 keeps $D$, $J$ and $Y$, hence $3oNM$ numbers, apart from smaller arrays of order $o^2M$. Conventional MP2 can keep one symmetrically fitted array of $ovM$ numbers. At 8 bytes each, ten atoms require

$$8(3)(20)(1090)(1320)\ \text{bytes}=691\ \text{MB}$$

for F12 and $8(20)(880)(1930)$ bytes $=272$ MB for 5Z. Both grow as $A^3$, so the ratio of 2.5 persists at every size in this model. Each $N\times N$ work matrix for a pair adds 9.5 MB.

Raw three-index integrals show the same tendency. With permutational symmetry used for the Coulomb integrals only, F12 needs

$$M\left[\tfrac12N(N+1)+2Nn+n^2\right]=1.77\times10^9$$

of them: Coulomb integrals over the full space, then those for $f$ and $f^2$, then those for $f/r_{12}$. The 5Z calculation needs $Mn(n+1)/2=0.80\times10^9$. If memory or integral evaluation is the bottleneck, the advantage in products need not become an advantage in time.

The range up to about 20 atoms thus belongs to this order of contractions, these basis sets and 12 SCF cycles, with accuracy compared for the correlation energy only. A different exchange algorithm, or local approximations that break the proportional growth of the dimensions, would require a new balance. The numerical output below gives the underlying values.

## Computed values

```
largest block-energy deviation: 1.1e-16 (model units)
largest robust-fit identity deviation: 7.6e-17 (model units)
radial quadrature against library: 1.3e-08 eV
geminal exponent: 2.2677 1/angstrom
2s2 pair limit: -1.28589 eV = -0.047256 hartree
extrapolated tail beyond l=6: -0.00609 eV
conventional TZ: -1.17012 eV, error 0.11577 eV
conventional QZ: -1.24188 eV, error 0.04401 eV
conventional 5Z: -1.26316 eV, error 0.02273 eV
F12 TZ: -1.27036 eV, error 0.01553 eV
  |F12 TZ error| / 5Z error: 0.683
F12 QZ: -1.27284 eV, error 0.01305 eV
  |F12 QZ error| / 5Z error: 0.574
F12 TZ lean: -1.34682 eV, error -0.06093 eV
F12 TZ shift with larger CABS: -0.00002 eV
functions per C atom, 5Z: n=91, M=193
functions per C atom, F12 TZ: n=30, x=79, M=132
functions per C atom, F12 QZ: n=55, x=106, M=193
SCF cycles in model: 12
10 atoms, one 5Z pair: 1.4954e+09 products
10 atoms, one F12 TZ pair, full: 6.3241e+09 products
10 atoms, one F12 TZ pair, lean: 2.0853e+09 products
  share of geminal assembly (full): 0.496
  share of CABS x CABS assembly (full): 0.261
  share of exchange product (full): 0.410
10 atoms, total 5Z: 2.8135e+12 products
  SCF exchange share of 5Z total: 0.843
10 atoms, total F12 TZ full: 1.8891e+12 products
10 atoms, total F12 TZ lean: 9.9897e+11 products
10 atoms, total F12 QZ full: 6.4717e+12 products
10 atoms, total F12 QZ lean: 3.8076e+12 products
10 atoms, fitted storage 5Z: 271.7 MB
10 atoms, fitted storage F12 TZ: 690.6 MB
10 atoms, pair scratch F12 TZ (one matrix): 9.50 MB
10 atoms, raw 3-index integrals 5Z: 7.9999e+08
10 atoms, raw 3-index integrals F12 TZ: 1.7669e+09
F12 TZ full: cheaper up to 19.6 atoms, large-size cost ratio 4.230
F12 TZ lean: cheaper up to 163.7 atoms, large-size cost ratio 1.395
F12 QZ full: cheaper up to 0.5 atoms, large-size cost ratio 13.924
F12 QZ lean: cheaper up to 2.5 atoms, large-size cost ratio 5.438
quartic/quintic balance, TZ full: 19.6 atoms
8 SCF cycles, F12 TZ full: cheaper up to 12.3 atoms
8 SCF cycles, F12 TZ lean: cheaper up to 104.5 atoms
20 SCF cycles, F12 TZ full: cheaper up to 34.1 atoms
20 SCF cycles, F12 TZ lean: cheaper up to 282.1 atoms
```
